# Appendix: Radial Dirac–Hartree–Fock equations for closed-shell atoms

## 1. Result

Atomic units are used in the algebra. The Hamiltonian is Dirac–Coulomb with a point nucleus, $V=-Z/r$, and the rest energy $c^2$ removed. The state is one determinant of full subshells $a=(n_a,\kappa_a)$, each holding $q_a=2j_a+1=2|\kappa_a|$ orthonormal spinors

$$\psi_{am}=\frac1r\begin{pmatrix}P_a\,\Omega_{\kappa_a m}\\ iQ_a\,\Omega_{-\kappa_a m}\end{pmatrix}$$

with real $P_a,Q_a$. Write $\phi_a=(P_a,Q_a)^T$, $\rho_{ab}=P_aP_b+Q_aQ_b$ and $\langle a|b\rangle=\int_0^\infty\rho_{ab}\,dr$. The energy is stationary under all variations of the radial functions $P_a,Q_a$ that keep the spinors orthonormal if and only if

$$\begin{aligned}c\Big(-Q_a'+\frac{\kappa_a}{r}Q_a\Big)+(V+U)P_a-\sum_{b,k}q_b\Lambda^k_{ab}\frac{Y^k(ab;r)}{r}P_b&=\sum_{b:\,\kappa_b=\kappa_a}\varepsilon_{ba}P_b,\\ c\Big(P_a'+\frac{\kappa_a}{r}P_a\Big)+(V+U-2c^2)Q_a-\sum_{b,k}q_b\Lambda^k_{ab}\frac{Y^k(ab;r)}{r}Q_b&=\sum_{b:\,\kappa_b=\kappa_a}\varepsilon_{ba}Q_b,\end{aligned}\tag{1}$$

where all sums run over occupied subshells including $b=a$, and

$$\frac{Y^k(ab;r)}{r}=\int_0^\infty\frac{r_<^k}{r_>^{k+1}}\rho_{ab}(s)\,ds,\qquad U=\sum_b q_b\frac{Y^0(bb;r)}{r},$$

$$\Lambda^k_{ab}=\begin{pmatrix}j_a&k&j_b\\ \tfrac12&0&-\tfrac12\end{pmatrix}^2\ \text{for } l_a+k+l_b \text{ even, otherwise } 0 .$$

Here $r_<$ and $r_>$ are the smaller and larger of $r$ and $s$. The left side of (1) is $F_{\kappa_a}\phi_a$, with one symmetric operator $F_\kappa$ for each $\kappa$. The matrix $\varepsilon_{ba}=\langle b|F|a\rangle$ is symmetric. Its off-diagonal elements are not zero for a general solution, but an orthogonal mixing of full subshells of the same $\kappa$ leaves $E$ and every $F_\kappa$ unchanged and can be chosen so that $F_{\kappa_a}\phi_a=\varepsilon_a\phi_a$. The stationary point is a saddle of $E$, and the invariance is lost when a full subshell is mixed with a partly filled one.

## 2. Angular conventions and the radial Dirac operator

Let $s=+1$, $\kappa=-l-1$ for $j=l+\frac12$, and $s=-1$, $\kappa=l$ for $j=l-\frac12$. With Condon–Shortley $Y_{lm}$,

$$\Omega_{\kappa m}=\frac{1}{\sqrt{2l+1}}\begin{pmatrix}s\sqrt{l+sm+\frac12}\;Y_{l,m-1/2}\\ \sqrt{l-sm+\frac12}\;Y_{l,m+1/2}\end{pmatrix}.$$

From $\boldsymbol\sigma\cdot\mathbf L=J^2-L^2-\frac34$ the eigenvalue is $l$ for $s=+1$ and $-(l+1)$ for $s=-1$, that is $-(\kappa+1)$ in both cases.

On the $z$ axis only $Y_{l0}=\sqrt{(2l+1)/4\pi}$ is nonzero, so only $m=\pm\frac12$ survive. In both the root equals $\sqrt{|\kappa|}$, and with $\chi_\pm$ the eigenvectors of $\sigma_z$

$$\Omega_{\kappa,1/2}(\hat z)=s\sqrt{|\kappa|/4\pi}\,\chi_+,\qquad \Omega_{\kappa,-1/2}(\hat z)=\sqrt{|\kappa|/4\pi}\,\chi_- .\tag{2}$$

Let $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$. Changing $\kappa\to-\kappa$ keeps $j$ and flips $s$, so (2) gives $\sigma_r\Omega_{\kappa m}=-\Omega_{-\kappa m}$ at $\hat z$ for every $m$. Since $\sigma_r$ commutes with $\mathbf J$, both sides transform alike under rotations, and the relation holds in every direction. The opposite phase choice reverses the sign of $Q$ relative to $P$.

The identity $(\boldsymbol\sigma\cdot\mathbf r)(\boldsymbol\sigma\cdot\mathbf p)=\mathbf r\cdot\mathbf p+i\boldsymbol\sigma\cdot\mathbf L$, multiplied by $\sigma_r/r$ with $\sigma_r^2=1$, gives $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$. Because $\partial_r(f/r)=f'/r-f/r^2$,

$$\boldsymbol\sigma\cdot\mathbf p\,\frac fr\Omega_{\kappa m}=-i\sigma_r\frac1r\Big(f'+\frac{\kappa}{r}f\Big)\Omega_{\kappa m}=\frac ir\Big(f'+\frac\kappa r f\Big)\Omega_{-\kappa m}.\tag{3}$$

The one-electron operator has $V$ and $V-2c^2$ on its diagonal blocks and $c\,\boldsymbol\sigma\cdot\mathbf p$ off the diagonal. Acting on the lower component, (3) with $\kappa\to-\kappa$ and $f=iQ$ gives $i\cdot i\,(Q'-\kappa Q/r)\,\Omega_{\kappa m}/r$. Acting on the upper component it gives $i(P'+\kappa P/r)\,\Omega_{-\kappa m}/r$, whose factor $i$ is the one in the definition of $\psi$. Hence

$$h_\kappa\phi=\begin{pmatrix}VP+c(-Q'+\kappa Q/r)\\ c(P'+\kappa P/r)+(V-2c^2)Q\end{pmatrix},\qquad I(a)=\langle a|h_{\kappa_a}|a\rangle .\tag{4}$$

All terms without derivatives are symmetric, and the rest form a total derivative:

$$\langle1|h|2\rangle-\langle2|h|1\rangle=c\int(-P_1Q_2'+Q_1P_2'+P_2Q_1'-Q_2P_1')\,dr=c\,[Q_1P_2-P_1Q_2]_0^\infty .$$

So $h_\kappa$ is symmetric when these products vanish at both ends. At the origin, $P=p_0r^\gamma$ and $Q=q_0r^\gamma$ in the $1/r$ terms give $-Zp_0+c(\kappa-\gamma)q_0=0$ and $c(\kappa+\gamma)p_0-Zq_0=0$, so $\gamma=\sqrt{\kappa^2-Z^2/c^2}$. The condition is met for $Z<c|\kappa|$, which is assumed.

## 3. The closed-shell energy

For orthonormal spinors $i,j$ the determinant has $E=\sum_i\langle i|h|i\rangle+\frac12\sum_{ij}[\langle ij|r_{12}^{-1}|ij\rangle-\langle ij|r_{12}^{-1}|ji\rangle]$. The one-electron part is $\sum_aq_aI(a)$, since (4) does not depend on $m$.

Because $\Omega_{-\kappa_a m}^\dagger\Omega_{-\kappa_b m'}=\Omega_{\kappa_a m}^\dagger\sigma_r^2\,\Omega_{\kappa_b m'}$ and $(-i)(i)=1$, the two components share one angular factor at every point:

$$\psi_{am}^\dagger\psi_{bm'}=r^{-2}\rho_{ab}(r)\,\Omega^\dagger_{\kappa_am}\Omega_{\kappa_bm'} .\tag{5}$$

The interaction is expanded as $r_{12}^{-1}=\sum_k g_k(r_1,r_2)\sum_\mu C^{k*}_\mu(1)C^k_\mu(2)$ with $g_k=r_<^k/r_>^{k+1}$ and $C^k_\mu=\sqrt{4\pi/(2k+1)}\,Y_{k\mu}$. Define the symmetric bilinear form $D_k[f,g]=\iint f(r)g_k(r,s)g(s)\,dr\,ds$.

In the direct term, $\sum_m\Omega_{\kappa m}^\dagger\Omega_{\kappa m}$ is unchanged by a rotation, which mixes the $m$ unitarily. It is therefore constant, and as it integrates to $q$ it equals $q/4\pi$. A constant has only a $k=0$ component, with $C^0_0=1$, so the direct term is $\frac12\sum_{ab}q_aq_bF^0(ab)$ with $F^0(ab)=D_0[\rho_{aa},\rho_{bb}]$.

In the exchange term, (5) gives the radial factor $G^k(ab)=D_k[\rho_{ab},\rho_{ab}]$. The two angular integrals are complex conjugates of each other, so their product is $|\langle\kappa_bm'|C^k_\mu|\kappa_am\rangle|^2$. Summed over $m,m',\mu$ this is symmetric in $a$ and $b$, because $C^{k*}_\mu=(-1)^\mu C^k_{-\mu}$. The Wigner–Eckart theorem reads

$$\langle\kappa_am|C^k_\mu|\kappa_bm'\rangle=w_{m\mu m'}R,\qquad w_{m\mu m'}=(-1)^{j_a-m}\begin{pmatrix}j_a&k&j_b\\-m&\mu&m'\end{pmatrix},$$

and $\sum w^2=1$ over all three indices, so the sum is $R^2$. To find $R$, form $f(\hat{\mathbf r})=\sum w_{m\mu m'}\Omega^\dagger_{\kappa_am}C^k_\mu\Omega_{\kappa_bm'}$. The weights couple the three factors to a scalar, so $f$ is constant, and its integral is $R\sum w^2=R$. Thus $R=4\pi f(\hat z)$. On the axis $C^k_\mu=\delta_{\mu0}$, and (2) leaves $m=m'=\pm\frac12$. Let $T$ be the 3j symbol with lower row $(\frac12,0,-\frac12)$; reversing the lower row multiplies it by $(-1)^{j_a+k+j_b}$. Then

$$R=\sqrt{|\kappa_a\kappa_b|}\,(-1)^{j_a+1/2}\,T\,\big[1-s_as_b(-1)^{j_a+k+j_b}\big].$$

With $j=l+s/2$ one has $(-1)^{j_a+j_b}=(-1)^{l_a+l_b}(-1)^{(s_a+s_b)/2}$, and the last factor is $-1$ for equal $s$ and $+1$ for opposite $s$, that is $-s_as_b$. The bracket becomes $1+(-1)^{l_a+k+l_b}$, which is 2 or 0. Therefore $R^2=4|\kappa_a\kappa_b|\Lambda^k_{ab}=q_aq_b\Lambda^k_{ab}$, $\Lambda^k_{ab}=\Lambda^k_{ba}$, and

$$E=\sum_aq_aI(a)+\frac12\sum_{ab}q_aq_b\Big[F^0(ab)-\sum_k\Lambda^k_{ab}G^k(ab)\Big],\tag{6}$$

with $|j_a-j_b|\le k\le j_a+j_b$. For $b=a$, $k=0$ the symbol gives $\Lambda^0_{aa}=1/q_a$ and $G^0(aa)=F^0(aa)$, so the coefficient of $F^0(aa)$ is $q_a(q_a-1)/2$, the number of pairs in the subshell. The self-interaction has cancelled.

## 4. Variation with respect to $P_a$ and $Q_a$

By (5), spinors of different $\kappa$ or $m$ are orthogonal through the angular integral, whatever their radial parts. The only constraints are $\langle b|d\rangle=\delta_{bd}$ for $\kappa_b=\kappa_d$. There is no multiplier between $2p_{1/2}$ and $2p_{3/2}$. The functional to vary is

$$L=E-\sum_{\kappa_b=\kappa_d}\lambda_{bd}\big(\langle b|d\rangle-\delta_{bd}\big),$$

where $E$ means the expression (6) for arbitrary radial functions. The bracket is symmetric in $b,d$, so only the symmetric part of $\lambda$ enters, and $\lambda_{bd}=\lambda_{db}$ is taken.

Let $\phi_a\to\phi_a+\delta\phi$ with $\delta\phi=(\delta P,\delta Q)$ obeying the boundary conditions, and write $u\cdot v$ for the two-component product. Then $\delta\rho_{aa}=2\,\delta\phi\cdot\phi_a$ and $\delta\rho_{ab}=\delta\phi\cdot\phi_b$ for $b\ne a$.

*One-electron term.* Symmetry of $h$ gives $\delta I(a)=\langle\delta\phi|h|a\rangle+\langle a|h|\delta\phi\rangle=2\langle\delta\phi|h|a\rangle$.

*Direct term.* It equals $\frac12D_0[\rho,\rho]$ with $\rho=\sum_bq_b\rho_{bb}$. Its variation is $D_0[\delta\rho,\rho]=\int\delta\rho\,U\,dr=2q_a\int\delta\phi\cdot\phi_a\,U\,dr$.

*Exchange, $b\ne a$.* The pair occurs twice in the double sum, as $ab$ and $ba$, which cancels the $\frac12$. With $\delta G^k(ab)=2D_k[\delta\phi\cdot\phi_b,\rho_{ab}]$ the contribution is $-2q_aq_b\Lambda^k_{ab}\int\delta\phi\cdot\phi_b\,Y^k(ab)/r\,dr$.

*Exchange, $b=a$.* The term occurs once and keeps its $\frac12$, but $\delta G^k(aa)=2D_k[2\,\delta\phi\cdot\phi_a,\rho_{aa}]$. The product $\frac12\cdot4=2$ gives $-2q_a^2\Lambda^k_{aa}\int\delta\phi\cdot\phi_a\,Y^k(aa)/r\,dr$, which is the previous expression at $b=a$. The sum over $b$ is therefore unrestricted.

Collecting,

$$\delta E=2q_a\langle\delta\phi|F_{\kappa_a}\phi_a\rangle,\qquad F_\kappa\phi=h_\kappa\phi+U\phi-\sum_{b,k}q_b\Lambda^k_{\kappa\kappa_b}\,\phi_b(r)\int g_k(r,s)\,\phi_b(s)\cdot\phi(s)\,ds .\tag{7}$$

The constraint term varies by $\sum_b(\lambda_{ab}+\lambda_{ba})\langle\delta\phi|b\rangle=2\sum_b\lambda_{ab}\langle\delta\phi|b\rangle$. Setting $\delta L=0$ for arbitrary $\delta P$ with $\delta Q=0$ gives the first line of (1), and arbitrary $\delta Q$ with $\delta P=0$ gives the second, with $\varepsilon_{ba}=\lambda_{ab}/q_a$. Projection on $\phi_b$ gives $\varepsilon_{ba}=\langle b|F|a\rangle$.

The equivalence can be seen without multipliers. Any variation is $\delta\phi_a=\chi_a+\sum_bA_{ab}\phi_b$, with $\chi_a$ orthogonal to the occupied functions of that $\kappa$, and $\delta\langle a|b\rangle=A_{ab}+A_{ba}=0$. The $\chi_a$ are free, so stationarity requires that $F\phi_a$ lie in the occupied span, which is (1). The remaining part is

$$\delta E=2\sum_{a<b}A_{ab}\big(q_a\langle b|F|a\rangle-q_b\langle a|F|b\rangle\big).\tag{8}$$

Section 5 shows that $F$ is symmetric, and $q_a=q_b$ for equal $\kappa$, so (8) vanishes identically. Equation (1) is thus necessary and sufficient, and nothing in it fixes the mixing among occupied subshells.

As $c\to\infty$ the second line of (1) is dominated by $cP'$ and $2c^2Q$, so $Q\simeq(P'+\kappa P/r)/2c$. The kinetic term of the first line becomes $-\frac12(\partial_r-\kappa/r)(\partial_r+\kappa/r)P=-\frac12P''+\kappa(\kappa+1)P/2r^2$, and $\kappa(\kappa+1)=l(l+1)$ for both signs of $\kappa$, which is the Schrödinger radial operator.

## 5. Removing the off-diagonal multipliers

Both $q_b$ and $\Lambda^k_{\kappa\kappa_b}$ depend on $b$ only through $\kappa_b$. The sum over $n_b$ can be done first, giving for each $\kappa'$ the $2\times2$ kernel $\gamma_{\kappa'}(r,s)=\sum_n\phi_{n\kappa'}(r)\phi_{n\kappa'}(s)^T$. In terms of it,

$$\rho(r)=\sum_{\kappa'}2|\kappa'|\operatorname{tr}\gamma_{\kappa'}(r,r),\qquad (K_\kappa\phi)(r)=\sum_{\kappa',k}2|\kappa'|\Lambda^k_{\kappa\kappa'}\int g_k(r,s)\gamma_{\kappa'}(r,s)\phi(s)\,ds,$$

and $F_\kappa=h_\kappa+U-K_\kappa$. Since $g_k$ is symmetric and $\gamma(r,s)^T=\gamma(s,r)$, $K_\kappa$ is symmetric, and so is $F_\kappa$. Hence $\varepsilon_{ab}=\varepsilon_{ba}$ for any orbitals, self-consistent or not.

Let $\phi_a'=\sum_bO_{ab}\phi_b$ within one $\kappa$, with $O^TO=1$. Orthonormality is kept, since $\langle a'|b'\rangle=(OO^T)_{ab}$, and

$$\gamma'=\sum_a\sum_{bd}O_{ab}O_{ad}\,\phi_b\phi_d^T=\sum_{bd}(O^TO)_{bd}\,\phi_b\phi_d^T=\gamma .$$

So $U$, every $K_\kappa$ and every $F_\kappa$ are unchanged. The step needs equal weights on the mixed subshells: with weights $w_a$ the middle factor is $O^T\mathrm{diag}(w)O$, which differs from $\mathrm{diag}(w)$ in general.

For the energy, project (7) on $\phi_a$: $\varepsilon_{aa}=I(a)+\sum_bq_b[F^0(ab)-\sum_k\Lambda^k_{ab}G^k(ab)]$. Comparison with (6) gives

$$E=\frac12\sum_aq_a\big(I(a)+\varepsilon_{aa}\big).\tag{9}$$

Within one $\kappa$ the factor $q_a$ is common, and what remains are the traces of the matrices $\langle a|h|b\rangle$ and $\langle a|F|b\rangle$. Each transforms as $M\to OMO^T$ with an unchanged operator, so the traces and $E$ are invariant.

If the $\phi_a$ satisfy (1), then $F\phi_a'=\sum_{bd}O_{ab}\varepsilon_{db}\phi_d$, and $\phi_d=\sum_eO_{ed}\phi_e'$ gives $F\phi'_a=\sum_e\varepsilon'_{ea}\phi'_e$ with $\varepsilon'=O\varepsilon O^T$. A real symmetric matrix is diagonalized by an orthogonal $O$, whose rows are its eigenvectors. With that choice $F\phi'_a=\varepsilon_a\phi'_a$. Because $F$ built from the $\phi'$ is the same operator, these canonical orbitals are self-consistent with no further iteration. Conversely, solutions of the canonical equations obey $(\varepsilon_a-\varepsilon_b)\langle a|b\rangle=0$ by symmetry of $F$, so they are orthogonal whenever their eigenvalues differ.

For two subshells, start from canonical $\phi_1,\phi_2$ and set $\phi_1'=\cos\theta\,\phi_1+\sin\theta\,\phi_2$, $\phi_2'=-\sin\theta\,\phi_1+\cos\theta\,\phi_2$. Then

$$\begin{aligned}\varepsilon'_{11}&=\varepsilon_1\cos^2\theta+\varepsilon_2\sin^2\theta,\qquad \varepsilon'_{22}=\varepsilon_1\sin^2\theta+\varepsilon_2\cos^2\theta,\\ \varepsilon'_{12}&=(\varepsilon_2-\varepsilon_1)\sin\theta\cos\theta=\tfrac12(\varepsilon_2-\varepsilon_1)\sin2\theta .\end{aligned}\tag{10}$$

Since $\varepsilon'_{22}-\varepsilon'_{11}=(\varepsilon_2-\varepsilon_1)\cos2\theta$,

$$\tan2\theta=\frac{2\varepsilon'_{12}}{\varepsilon'_{22}-\varepsilon'_{11}},\tag{11}$$

and a rotation by $-\theta$ restores the diagonal form. The tangent fixes $\theta$ modulo $\pi/2$, which exchanges the labels; the two-argument arctangent selects $\varepsilon_1<\varepsilon_2$ and handles a zero denominator.

This part has derived the closed-shell energy (6) and the radial equations (1), and has shown that an orthogonal mixing of full subshells of the same $\kappa$ removes the off-diagonal multipliers without changing $E$ or any $F_\kappa$. What remains is to treat ion energies, the failure of this freedom for partly filled subshells, the virial relation and the saddle character of the solution, and then the implementation and a numerical example for neon.
